# Quantum-size oscillations in the surface energy of an Al(111) film: limits and scaling

## Model and conventions

A film of $N$ atomic layers with spacing $d$ holds independent free electrons of mass $m$, here the free-electron mass, between two hard walls a distance $D$ apart. The electrons exchange with a reservoir whose level is the bulk Fermi energy $E_F=\hbar^2k_F^2/2m$. The temperature is zero until stated otherwise.

With $\Omega$ the grand potential, $A$ the area and $\omega_b$ the bulk grand potential per volume, the surface energy per side is

$$\gamma=\tfrac12\left(\Omega/A-\omega_bD\right).$$

**Dimensional analysis.** The inputs $\hbar,m,k_F,D$ give one energy per area and one pure number,

$$U=\frac{E_Fk_F^2}{4\pi},\qquad \nu=\frac{k_FD}{\pi},$$

so $\gamma/U$ depends on $\nu$ alone. Temperature adds the ratio $k_BT/E_F$. Sampling at whole layers adds the ratio $\sigma=k_Fd/\pi$.

## From subbands to an oscillation

The walls quantize the normal wave number to $n\pi/D$, with $n=1,2,\dots$ Each subband has the two-dimensional density of states $m/\pi\hbar^2$, spin included. Filling the subbands up to $E_F$ gives

$$\frac{\Omega}{A}=-U\sum_{n=1}^{M}\left(1-\frac{n^2}{\nu^2}\right)^2,\qquad M=\lfloor\nu\rfloor .$$

Power sums turn this sum into

$$S=M-\frac{M(M+1)(2M+1)}{3\nu^2}+\frac{M(M+1)(2M+1)(3M^2+3M-1)}{30\nu^4}.$$

Poisson summation splits the same $S$ into a bulk term $8\nu/15$, a wall term $-1/2$ and oscillating integrals. The bulk term cancels against $\omega_bD$, and the wall term gives $\gamma(\infty)=U/4$. With $q_s=2\pi s\nu$ the rest is

$$\gamma-\gamma(\infty)=8U\nu\sum_{s=1}^{\infty}\left[\frac{\sin q_s}{q_s^3}+\frac{3\cos q_s}{q_s^4}-\frac{3\sin q_s}{q_s^5}\right].$$

**Wall position.** The electron number per area is $(2U/E_F)\,c$ with $c=\sum_{n\le M}(1-n^2/\nu^2)$. Averaged over $\nu$ from $M$ to $M+1$ with $M\ge1$, the difference $c-2\nu/3$ equals $-1/2$. The walls are placed so that this average count neutralizes a positive background of thickness $Nd$. The background needs $c=2k_FNd/3\pi$, hence

$$D=Nd+\frac{3\pi}{4k_F},\qquad \nu=\sigma N+\tfrac34 .$$

Counting the bulk volume as $Nd$ instead of $D$ shifts $\gamma$ by a constant and leaves $\gamma(N)-\gamma(\infty)$ unchanged.

## Thickness: thin and thick limits

**Thin limit.** For $\nu<1$ no subband is filled and $\gamma=4U\nu/15$. Just above $\nu=1$ the first subband contributes the leading correction $-2U(\nu-1)^2$.

**Thick limit.** With the prefactor $\nu$, the first term in the bracket is of order $1/\nu^2$, and the other two are of order $1/\nu^3$ and $1/\nu^4$. For $\nu\gg1$ the first term therefore dominates when the fractional part $x=\nu-M$ is held fixed away from $0$, $1/2$ and $1$, where that term vanishes. Its sum over $s$ has a closed form:

$$\gamma-\gamma(\infty)\to\frac{U}{\pi^3\nu^2}\sum_s\frac{\sin2\pi s\nu}{s^3}=\frac{U}{3\nu^2}\,x(1-x)(1-2x).$$

Its first harmonic, with the wall position inserted, is

$$\gamma(N)-\gamma(\infty)\simeq-\frac{C}{N^2}\cos(2k_FdN),\qquad C=\frac{E_F}{4\pi^2d^2}.$$

The harmonics $s=2,3,\dots$ share the $1/N^2$ decay and carry weights $1/s^3$.

**Leading correction.** With $\theta=2\pi\sigma N$, the first harmonic to next order is

$$-\frac{C}{N^2}\left[\left(1-\frac{3}{2\sigma N}\right)\cos\theta-\frac{3}{2\pi\sigma N}\sin\theta\right].$$

The first correction comes from the wall offset and reaches unity at $N=3/2\sigma$. The second comes from the next term of the subband integral.

**Closed film.** A neutral slab with a fixed electron number has the count $c_0=2\nu/3-1/2$ instead of $c$. If the number $M$ of filled subbands stays the same, the Fermi level moves by $E_F(c_0-c)/M$. The surface energy then rises by

$$\Delta\gamma=\frac{U(c_0-c)^2}{2M}\to\frac{U}{2\nu^3}\left(x^2-x+\tfrac16\right)^2 .$$

This is one power of $1/\nu$ below the oscillation amplitude, so under this condition the $1/N^2$ law also holds for the closed slab.

## Numbers for Al(111)

The model assumes 3 free electrons per atom. An fcc crystal with cubic lattice constant $a$ has four atoms per cube and $d=a/\sqrt3$, so

$$\sigma=\frac{(12\pi^2Z)^{1/3}}{\sqrt3\,\pi}.$$

The lattice constant cancels, and a uniform expansion leaves the oscillation phase per layer unchanged. The result is $\sigma=$ 1.3016. Whole-layer sampling removes the integer part, which leaves an aliased period of $1/(\sigma-1)=$ 3.32 layers.

Energies need a length. With an assumed $a=$ 0.4 nm, the model gives $E_F=$ 11.9 eV, $d=$ 0.231 nm and $C=$ 56.7 meV/Å². The offset correction reaches unity at $N=$ 1.15 layers.

## Detuning: two kinds of envelope

Write $\sigma=p/r+\delta$, with $p/r$ a nearby fraction. Over $r$ layers the phase slips by $2\pi r|\delta|$, and a small slip makes $r$ interleaved branches that vary slowly.

**Near 3/2: beating.** With $\delta_2=\sigma-3/2$,

$$\cos(2\pi\sigma N)=(-1)^N\cos(2\pi\delta_2N).$$

Even and odd layers alternate, and both branches vanish together. The nodes are spaced by $1/(2|\delta_2|)=1/|3-2k_Fd/\pi|$ layers.

**Near 4/3: rotation.** With $\delta=\sigma-4/3$,

$$\cos(2\pi\sigma N)=\cos\left(\frac{2\pi N}{3}+2\pi\delta N\right).$$

The three branches, labelled by the remainder of $N$ divided by 3, are shifted by a third of a turn. At a common slow phase their squares add to $3/2$, so they have no common node. Instead, the branch with the lowest energy changes. For the first harmonic, with the $1/N^2$ factor divided out, this happens every

$$\ell=\frac{1}{3|\delta|}$$

layers, the first time at $N=\ell/2$. One branch alone has a node every $1/(2|\delta|)$ layers.

**Choice of description.** Among the fractions $1$, $4/3$ and $3/2$, the slip is smallest for $4/3$ when $5/4<\sigma<7/5$. The Al(111) model lies in this window with $\delta=$ −0.0317. Its rotation length is $\ell=$ 10.5 layers, and each branch has nodes 15.8 layers apart. The even-odd formula would put nodes every 2.52 layers, which is shorter than one group of three.

**Small and large $|\delta|N$.** For $2\pi|\delta|N\ll1$ the pattern is frozen. The branch with remainder zero has the cosine $1-(2\pi\delta N)^2/2$ and the lowest energy. The other two branches change linearly, by $\mp\sqrt3\,\pi\delta N$ for remainders 1 and 2. The crossover $2\pi|\delta|N=1$ lies at $N=$ 5.02 layers. Beyond it the branches exchange roles repeatedly.

The table compares the subband sum $S$ with the first harmonic. Both columns give $\gamma(N)-\gamma(\infty)$ in meV/Å² for the reservoir film at zero temperature.

| $N$ | Subband sum | $-C\cos(2k_FdN)/N^2$ |
|---|---|---|
| 9 | 0.0901 | 0.154 |
| 10 | −0.499 | −0.564 |
| 11 | 0.252 | 0.194 |
| 19 | 0.0118 | 0.0186 |
| 20 | −0.133 | −0.139 |
| 21 | 0.0827 | 0.0651 |
| 29 | 7.46 × 10⁻⁵ | 0.00106 |
| 30 | −0.0601 | −0.0601 |
| 31 | 0.0431 | 0.0349 |

In the three groups the lowest subband-sum energies fall at $N=10$, $20$ and $30$. Their remainders after division by 3 are 1, 2 and 0, which shows the rotation.

## Temperature and electronic smearing

For independent electrons, $\Omega$ at temperature $T$ is the zero-temperature $\Omega$ averaged over energy with the weight $-\partial f/\partial\varepsilon$, where $f$ is the Fermi function. Take $k_BT\ll E_F$, hold the oscillation amplitude at its value at $E_F$, and linearize the phase $2kD$ in energy. The first harmonic is then multiplied by

$$R=\frac{X}{\sinh X},\qquad X=\pi^2\nu\,\frac{k_BT}{E_F}.$$

- **Cold or thin, $X\ll1$:** $R\simeq1-X^2/6$, and the $1/N^2$ envelope survives.
- **Hot or thick, $X\gg1$:** $R\simeq2Xe^{-X}$, and the envelope falls as $e^{-X}/N$ at large $N$.

The crossover $X=1$ lies at

$$N_T=\frac{1}{\sigma}\left(\frac{E_F}{\pi^2k_BT}-\frac34\right).$$

At 300 K the model gives $N_T=$ 35.4 layers. In this model, with the reservoir level at $E_F$, Fermi–Dirac occupations of width $w\ll E_F$ give the grand potential the same factor $R$ with $w$ in place of $k_BT$. For $w=$ 0.1 eV the crossover moves to 8.72 layers, and at $N=10$ the first harmonic keeps the fraction 0.813 of its amplitude.

## Strain as a tuning parameter

Let $e$ be an equal in-plane strain, positive in tension, with the film surface free of normal stress. In the cubic axes the strain tensor has diagonal entries $e+g$ and off-diagonal entries $g$, so the strain along the normal is $e+3g$. The elastic energy density is

$$W=\tfrac32(C_{11}+2C_{12})(e+g)^2+6C_{44}g^2 .$$

Minimizing over $g$ gives $g=-(C_{11}+2C_{12})e/(C_{11}+2C_{12}+4C_{44})$.

The electron number per atom is fixed, so $k_F$ scales as the inverse cube root of the volume. With the reservoir level at the Fermi energy of the strained crystal, the relative change of $\sigma$ to first order is $2g=-\chi e$, where

$$\chi=\frac{2(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}}.$$

The room-temperature constants compiled by Blaschke are $C_{11}=$ 106.75 GPa, $C_{12}=$ 60.41 GPa and $C_{44}=$ 28.34 GPa. They give $\chi=$ 1.33.

With $\ell_0$ the unstrained rotation length,

$$\ell(e)=\frac{\ell_0}{|1-e/e^*|},\qquad e^*=\frac{1}{\chi}\left(1-\frac{4}{3\sigma}\right),$$

where $\sigma$ is the unstrained value. For $|e|\ll|e^*|$ the length is $\ell_0(1+e/e^*)$. For $|e|\gg|e^*|$ it is $\ell_0|e^*/e|(1+e^*/e)$, as long as first-order strain theory applies and $4/3$ remains the nearby fraction.

The crossover strain is $e^*=$ −1.82 %, a compression. There the model's three-layer pattern stops rotating. A tensile strain of 0.5 % gives $\ell=$ 8.25 layers, and a compressive strain of the same size gives 14.5 layers.

## Crossover map

| Control | Crossover | Below | Above |
|---|---|---|---|
| Filling of the first subband | $\nu=1$ | $\gamma=4U\nu/15$ | Oscillation, tending to $1/N^2$ |
| Accumulated detuning | $N=1/(2\pi\lvert\delta\rvert)$ | Frozen three-layer pattern | Rotating branches |
| Temperature or smearing | $N=N_T$ | $1/N^2$ envelope | Envelope tending to $e^{-X}/N$ |
| In-plane strain | $\lvert e\rvert=\lvert e^*\rvert$ | $\ell$ tends to $\ell_0$ | $\ell$ tends to $\ell_0\lvert e^*/e\rvert$ |